# Counting open channels in GaAs and gold point contacts

Before computing the conductance of a constriction, one must decide how many transverse modes to carry. The set must contain at least the modes that propagate at the Fermi energy. If these number in the thousands, a smooth formula for their number may suffice; if there are four or six, each deserves its own treatment. The decision hangs on the channel number $N$, estimated here for a GaAs contact 100 nm wide and a gold contact 1 nm in diameter.

## Back of the envelope

A wave confined between two walls needs about half a wavelength of width for each transverse mode. With $\lambda_F=2\pi/k_F$ and width $W$,

$$
N\approx\frac{W}{\lambda_F/2}=\frac{k_FW}{\pi}.
$$

For a cross-section of area $A$, the same reasoning allots a square of side $\lambda_F/2$ to each mode:

$$
N\approx\frac{A}{(\lambda_F/2)^2}=\frac{k_F^2A}{\pi^2}.
$$

The second estimate is too large. It lets each of the two transverse wave numbers reach $k_F$ independently, whereas the sum of their squares is limited by $k_F^2$. The allowed region is a quarter disc instead of a square, which supplies a factor $\pi/4$:

$$
N\approx\frac{\pi}{4}\,\frac{k_F^2A}{\pi^2}=\frac{k_F^2A}{4\pi}.
$$

Both numbers count modes for one spin direction.

## What one channel conducts

Take non-interacting electrons of mass $m$ and charge magnitude $e$ in a straight constriction with a constant interior potential. The wave number $k_F$ is measured inside it. A transverse mode of energy $E_n$ gives

$$
E=E_n+\frac{\hbar^2k^2}{2m},\qquad v=\frac1\hbar\frac{dE}{dk}=\frac{\hbar k}{m}.
$$

Let the left reservoir have chemical potential $\mu+eV$ and the right one $\mu$. The left reservoir fills the right-moving states with occupation $f_L$, the right reservoir the left-moving states with $f_R$. With two spins, the magnitude of the net current is

$$
I_n=2e\int_0^\infty\frac{dk}{2\pi}\,v\,(f_L-f_R).
$$

Since $v\,dk=dE/\hbar$ and $2\pi\hbar=h$,

$$
I_n=\frac{2e}{h}\int_{E_n}^{\infty}dE\,(f_L-f_R).
$$

The velocity has cancelled: a slow channel has more states per unit energy, in inverse proportion to its speed. For small $V$, $f_L-f_R\approx-eV\,\partial f/\partial E$, so the integral equals $eVf(E_n)$ and

$$
G_n=\frac{I_n}{V}=\frac{2e^2}{h}f(E_n).
$$

At low temperature $f(E_n)$ is one for a channel bottom below the Fermi energy and zero for one above it. Hence

$$
G=\frac{2e^2}{h}N .
$$

This requires full transmission of the open modes. If mode $n$ is transmitted with total probability $T_n$, then $N$ is replaced by $\sum_nT_n$. The formula has the same form in Gaussian units and in SI; numerical conductances below are in microsiemens, with $2e^2/h=77.48\ \mu\mathrm S$.

## Counting the modes

**Two dimensions.** Between hard walls the transverse functions are $\sin(n\pi y/W)$, with wave numbers $q_n=n\pi/W$ and $n=1,2,\ldots$ At the Fermi energy,

$$
k^2=k_F^2-q_n^2 .
$$

The mode propagates if $k^2>0$, that is, if $n<k_FW/\pi$. Away from a threshold, where $k_FW/\pi$ is a whole number, the number of open modes is therefore the integer part of $k_FW/\pi$, and the smooth formula exceeds it by less than one.

**Three dimensions.** For a rectangle with sides $L_y$ and $L_z$, the allowed transverse wave vectors are $(n_y\pi/L_y,\,n_z\pi/L_z)$ with positive integers. Each occupies an area $\pi^2/(L_yL_z)=\pi^2/A$. The open modes lie in a quarter disc of radius $k_F$, so to leading order

$$
N=\frac{\pi k_F^2/4}{\pi^2/A}=\frac{k_F^2A}{4\pi}.
$$

For another shape of section, the leading count follows from phase space: a disc of area $\pi k_F^2$ times $A/(2\pi)^2$ states per unit area of wave-vector space gives the same result.

**The edge.** A hard wall forces the wave functions to vanish and so removes modes. Near a straight wall, let $s$ be the distance from it, $q$ the wave number normal to it and $p$ the one along it. The standing waves are proportional to $\sin qs$, and $2\sin^2qs=1-\cos2qs$. The number of transverse states per unit area is then

$$
\nu(s)=\int_{q^2+p^2<k_F^2}\frac{dq\,dp}{(2\pi)^2}\,(1-\cos2qs).
$$

The first term is the bulk value $k_F^2/(4\pi)$. The second is the deficit. Integrated over $s$ it uses

$$
\int_0^\infty\cos(2qs)\,ds=\frac{\pi}{2}\,\delta(q),
$$

which leaves the range $-k_F<p<k_F$. The number of modes lost per unit length of wall is

$$
\frac{1}{(2\pi)^2}\,\frac{\pi}{2}\,2k_F=\frac{k_F}{4\pi}.
$$

For a perimeter $P$ that is nearly straight on the scale $1/k_F$,

$$
N\approx\frac{k_F^2A}{4\pi}-\frac{k_FP}{4\pi}.
$$

Relative to the area term, the correction is $P/(k_FA)$. For a circle of radius $a$ it is $2/(k_Fa)$: negligible for a wide contact, but not for one about a wavelength across.

## The same numbers from particle flux

The area formula can also be found without modes, by counting the electrons that strike an opening. Let $\Phi(\mu)$ be the flux from one side, per spin and per unit width or area. The difference between the two sides gives

$$
I=2eA\,[\Phi(\mu+eV)-\Phi(\mu)]\approx\frac{2e^2}{h}V\left(hA\frac{d\Phi}{d\mu}\right),
$$

with $A$ replaced by $W$ in two dimensions. The bracket is $N$. In two dimensions,

$$
\Phi=\int_0^{k_F}\!\frac{k\,dk}{(2\pi)^2}\int_{-\pi/2}^{\pi/2}\!d\varphi\,\frac{\hbar k\cos\varphi}{m}
=\frac{\hbar k_F^3}{6\pi^2m}.
$$

With $\mu=\hbar^2k_F^2/2m$, one has $d\mu=(\hbar^2k_F/m)\,dk_F$, and

$$
\frac{d\Phi}{d\mu}=\frac{\hbar k_F^2}{2\pi^2m}\,\frac{m}{\hbar^2k_F}=\frac{k_F}{2\pi^2\hbar},
\qquad hW\frac{d\Phi}{d\mu}=\frac{k_FW}{\pi}.
$$

In three dimensions,

$$
\Phi=\int_0^{k_F}\!\frac{2\pi k^2dk}{(2\pi)^3}\int_0^{\pi/2}\!d\theta\,\sin\theta\,\frac{\hbar k\cos\theta}{m}
=\frac{\hbar k_F^4}{32\pi^2m},
$$

because the angular integral of $\sin\theta\cos\theta$ is $1/2$. Differentiation gives

$$
\frac{d\Phi}{d\mu}=\frac{\hbar k_F^3}{8\pi^2m}\,\frac{m}{\hbar^2k_F}=\frac{k_F^2}{8\pi^2\hbar},
\qquad hA\frac{d\Phi}{d\mu}=\frac{k_F^2A}{4\pi}.
$$

The factor $\cos\theta$ matters: electrons at grazing incidence see a foreshortened opening. This classical count contains neither the integer steps nor the edge term.

## The GaAs contact

In a two-dimensional electron gas, filling a disc of states with two spins gives the sheet density

$$
n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad k_F=\sqrt{2\pi n}.
$$

Choose $n=0.003\ \mathrm{nm^{-2}}$ and assume the same potential bottom inside the contact as outside. Then $k_F=\sqrt{2\pi\times0.003}=0.1373\ \mathrm{nm^{-1}}$, and

$$
\frac{k_FW}{\pi}=\frac{0.1373\times100}{\pi}=4.37 .
$$

Four modes are open. With full transmission,

$$
G=4\times77.48=310\ \mu\mathrm S,
$$

or a resistance of 3.23 kΩ. The smooth value 4.37 is 9% above the integer count.

The effective mass does not enter $N$ at fixed density, but it sets the energy scale. With a rough value of 0.07 electron masses, the Fermi energy is 10.3 meV, between the bottoms of mode four at 8.6 meV and mode five at 13.4 meV. At 4 K, $k_BT=0.34$ meV is small compared with both distances, and $\sum_nf(E_n)=3.99$.

Full transmission depends on how the contact opens. Let the width vary as $W(x)=W\cosh(x/L)$ and neglect mixing between modes, along with all other terms that involve the slope of the walls. This is justified only where $|dW/dx|=(W/L)\sinh(|x|/L)$ is small. At $x=L$ it is about 1.2 for $L=100$ nm and 5.9 for $L=20$ nm, so the numbers below describe a one-dimensional barrier model and show a trend; they are not transmissions of this geometry. In this model each mode meets the barrier

$$
E_n(x)=\frac{\hbar^2\pi^2n^2}{2mW^2\cosh^2(x/L)}.
$$

For $L=100$ nm, solving the wave equation gives $T_4=0.999$ and $T_5=4\times10^{-6}$: the count is sharp. For $L=20$ nm, $T_4=0.86$ and $T_5=0.10$. The sum over the first seven modes is 3.95. Here the fifth mode partly replaces what the fourth loses, a balance that depends on where the Fermi energy falls between the two thresholds, and in this model the modes are no longer simply open or closed. The model overstates the blurring: in the two-dimensional geometry, with mixing between modes kept, the fourth and fifth transmission eigenvalues for $L=20$ nm are about 0.95 and 0.04, and the total is about 3.99.

The flat bottom matters too. In a parabolic well $U=E_F(2y/W)^2$, where $W$ is the classical width at the Fermi energy and $k_F$ is measured at the bottom, the local limit on the transverse wave number is $k_F\sqrt{1-4y^2/W^2}$. Phase space gives

$$
N\approx\int_{-W/2}^{W/2}\!dy\,\frac{2k_F}{2\pi}\sqrt{1-\frac{4y^2}{W^2}}
=\frac{k_F}{\pi}\,\frac{\pi W}{4}=\frac{k_FW}{4},
$$

since the integral of the root is the area of a half ellipse with semi-axes $W/2$ and 1. This is 21% below the flat-bottom result.

## The gold contact

Treat gold as a free-electron metal with one conduction electron per atom. An fcc cell contains four atoms, so a rough lattice constant of 0.41 nm gives $n=4/0.41^3=58.0\ \mathrm{nm^{-3}}$. Filling a sphere with two spins,

$$
n=2\,\frac{4\pi k_F^3/3}{(2\pi)^3}=\frac{k_F^3}{3\pi^2},\qquad
k_F=(3\pi^2n)^{1/3}=11.98\ \mathrm{nm^{-1}}.
$$

Taking one nanometre as the diameter of a circular section, $A=0.785\ \mathrm{nm^2}$ and

$$
\frac{k_F^2A}{4\pi}=\frac{11.98^2\times0.785}{4\pi}\approx9.0 .
$$

The perimeter is $\pi\times1$ nm, so the edge term is $11.98\times\pi/(4\pi)\approx3.0$. It removes a third of the estimate and leaves 6.0.

At this size the hard-wall modes can be counted one by one. They are $J_m(qr)e^{im\theta}$ with $J_m(qa)=0$, and those with $qa<k_Fa=5.99$ are open. The zeros below 5.99 are 2.40 and 5.52 for $m=0$, 3.83 for $m=\pm1$ and 5.14 for $m=\pm2$, so there are six; the next zero, for $m=\pm3$, is 6.38. The corrected formula also gives 6.0, but so close a match is largely chance: the count stays at six for $k_Fa$ between 5.52 and 6.38, while $(k_Fa)^2/4-k_Fa/2$ runs from 4.9 to 7.0.

The position of the wall is itself uncertain. Moving it outward by 0.1 nm, a chosen shift close to $1/k_F$, at fixed $k_F$ raises the count to ten; there $k_Fa=7.19$ and the corrected formula gives 9.3. Full transmission would then give these conductances:

| Count | $N$ | $G$ (µS) | $R$ (kΩ) |
|---|---:|---:|---:|
| Hard wall at 0.5 nm | 6 | 465 | 2.15 |
| Area formula | 8.97 | 695 | 1.44 |
| Hard wall at 0.6 nm | 10 | 775 | 1.29 |

The two wall positions show the sensitivity of the model; they are not bounds on a real contact. Atomic structure and scattering can change the individual $T_n$, and full transmission is an assumption here.

## Comparing the estimates

In two dimensions, with a flat bottom between hard walls, the half-wavelength argument already has the right coefficient, and for GaAs the remaining step is to round 4.37 down to 4. In three dimensions the square-cell argument would give gold $9.0\times4/\pi\approx11$ channels, the disc reduces this to 9, and the hard edge to 6. Both contacts therefore call for a mode-by-mode calculation. For gold, the area formula overcounts the hard-wall modes by about three at either wall position (9.0 against 6 at 0.5 nm, 12.9 against 10 at 0.6 nm), and the count itself changes by four between the two, so the edge term must be kept and the position of the edge must be settled. The edge term counts the modes of a straight channel, and the conductance follows that count only if the contact is long enough to suppress tunnelling through the closed modes. For the 0.5 nm radius with abrupt ends, a length of about 0.25 nm suffices; an aperture in a much thinner wall conducts roughly seven quanta rather than six. The numerical check compares the counting formulas with explicit mode counts and flux integrals.

## Computed results

```
TESTS
  slow, fast, closed channel, G/(2e^2/h): 1.0000, 1.0000, 0.0000
  flux / formula, 2D: 1.000000
  flux / formula, 3D: 1.000000
  parabolic well, kF W = 200: counted 50
    kF W/4 = 50.0, kF W/pi = 63.7
  rectangle: counted 784633, area term 785869
    edge term 1250
  disc, kF a averaged from 50 to 60: counted 731.0
    area term 758.3, edge term 27.5
CONDUCTANCE QUANTUM 2e^2/h = 77.481 uS
GaAs POINT CONTACT
  sheet density = 0.003 nm^-2, width = 100 nm
  kF = 0.1373 nm^-1, Fermi wavelength = 45.8 nm
  kF W/pi = 4.37, integer count = 4
  smooth estimate: G = 338.6 uS, R = 2.95 kOhm
  integer count: G = 309.9 uS, R = 3.23 kOhm
  rough effective mass = 0.07 electron masses
  Fermi energy = 10.3 meV
  mode 4 bottom = 8.6 meV, mode 5 = 13.4 meV
  kT at 4 K = 0.34 meV, thermal channel sum = 3.992
  opening length 100 nm: T4 = 0.9994, T5 = 4.19e-06
    sum of transmissions = 3.999
  opening length 20 nm: T4 = 0.8553, T5 = 9.67e-02
    sum of transmissions = 3.951
GOLD CONTACT
  rough lattice constant = 0.41 nm, diameter = 1.0 nm
  electron density = 58.0 nm^-3, kF = 11.98 nm^-1
  area = 0.785 nm^2, kF a = 5.99
  kF^2 A/(4 pi) = 8.97, edge term = 2.99
  area minus edge term = 5.97
  hard-wall count = 6
  count with wall 0.1 nm farther out = 10
  smooth estimate: G = 694.7 uS, R = 1.44 kOhm
  hard-wall count: G = 464.9 uS, R = 2.15 kOhm
  shifted-wall count: G = 774.8 uS, R = 1.29 kOhm
  Fermi energy = 5.47 eV
  last open mode = 4.64 eV, first closed = 6.20 eV
```
